## Why one electronic number can serve many perturbations

**Student.** Suppose a level of an $A\,{}^1\Pi$ state is perturbed by a level of another state. Both the electronic interaction and the rotational factor vary with $R$. Why may I pull them out of the vibrational integral?

**Lecturer.** Let us fix the premises first. Curve 1 belongs to the ${}^1\Pi$ state and curve 2 to the perturber. At a fixed $J$, with diagonal rotational terms included in the potentials,

$$H_i=T+V_i(R),\qquad T=-\frac{\hbar^2}{2\mu}\frac{d^2}{dR^2},\qquad H_1|v\rangle=E_v|v\rangle,\quad H_2|v'\rangle=E_{v'}|v'\rangle .$$

The functions are real, and bound ones obey $\int\psi^2dR=1$. The curves cross at $R_c$, where $V_1=V_2$.

A homogeneous interaction has $\Delta\Omega=0$. Spin–orbit coupling of ${}^1\Pi_1$ with the $\Omega=1$ component of a ${}^3\Sigma^-$ state is of this kind. After integration over electronic coordinates and spins it leaves a real function $H_e(R)$, so

$$H^{\rm hom}_{vv'}=\langle v|H_e(R)|v'\rangle .$$

A heterogeneous interaction has $\Delta\Omega=\pm1$. For ${}^1\Pi$ with ${}^1\Sigma^-$ it comes from the rotational operator $B(R)(\mathbf J-\mathbf L-\mathbf S)^2$, with angular momenta in units of $\hbar$ and $B(R)=\hbar^2/(2\mu R^2)$. Its cross term is $-B(J^+L^-+J^-L^+)$. In the molecular frame $J^-$ raises $\Omega$, and from $\Omega=0$ to $1$ it gives $\sqrt{J(J+1)}$. Between functions of signed $\Omega$,

$$H^{\rm het}_{vv'}=-\sqrt{J(J+1)}\,\langle v|B(R)\lambda(R)|v'\rangle,\qquad \lambda=\langle\Pi,\Lambda{=}1|L^+|\Sigma\rangle ,$$

with electronic phases chosen to make $\lambda$ real.

**Student.** So both are integrals $\langle v|f(R)|v'\rangle$ with different $f$. That still gives two different integrals.

### Where the integral collects its value

**Lecturer.** Insert semiclassical functions. In the classically allowed region,

$$\psi_i\simeq \frac{C_i}{\sqrt{p_i}}\cos\theta_i,\qquad p_i=\sqrt{2\mu(E_i-V_i)},\qquad \theta_i=\frac1\hbar\int_{a_i}^{R}p_i\,dR'-\frac{\pi}{4},$$

where $a_i$ is the inner turning point, $E_1=E_v$ and $E_2=E_{v'}$. The product of cosines is

$$\cos\theta_1\cos\theta_2=\tfrac12\cos(\theta_1+\theta_2)+\tfrac12\cos(\theta_1-\theta_2).$$

The first phase has derivative $(p_1+p_2)/\hbar>0$, so it has no stationary point. The second, $\Theta=\theta_1-\theta_2$, has derivative $(p_1-p_2)/\hbar$. It is stationary where $p_1=p_2$, which means

$$V_1(R_*)-V_2(R_*)=E_v-E_{v'} .$$

**Student.** That isn't the crossing! You promised me $R_c$.

**Lecturer.** It is the crossing when $E_v=E_{v'}$. For a pair of unequal energies the point moves. Near $R_c$, with $g=V_1'-V_2'$, the shift is $R_*-R_c\simeq(E_v-E_{v'})/g$ to first order.

Now finish the integral. The premises are:

- there is one stationary point, inside the common allowed region;
- $f$ and the amplitudes vary little over the width $\sqrt{\hbar p_*/(\mu|g|)}$, where $p_*$ is the common momentum and $g$ is now taken at $R_*$;
- contributions from the turning-point regions are dropped.

Since $p_i'=-\mu V_i'/p_i$, we have $\Theta''(R_*)=-\mu g/(\hbar p_*)$. The Fresnel integral

$$\int_{-\infty}^{\infty}\cos\!\left(\Theta_*+\tfrac12\kappa u^2\right)du=\sqrt{\frac{2\pi}{|\kappa|}}\cos\!\left(\Theta_*+\frac{\pi}{4}\,\mathrm{sgn}\,\kappa\right)$$

with $\kappa=\Theta''(R_*)$ gives

$$\langle v|f|v'\rangle\simeq f(R_*)\;\frac{C_1C_2}{2}\sqrt{\frac{2\pi\hbar}{\mu|g|p_*}}\cos\!\left(\Theta_*-\frac{\pi}{4}\,\mathrm{sgn}\,g\right).$$

Set $f=1$: everything after $f(R_*)$ is the overlap at the same order. Therefore

$$\boxed{\langle v|f(R)|v'\rangle\simeq f(R_*)\,\langle v|v'\rangle,\qquad R_*=R_c\ \text{ if }E_v=E_{v'}.}$$

### The ratio of the two interactions

**Student.** Then for degenerate levels I get

$$H^{\rm hom}_{vv'}\simeq H_e(R_c)\langle v|v'\rangle,\qquad H^{\rm het}_{vv'}\simeq-\sqrt{J(J+1)}\,\lambda(R_c)\frac{\hbar^2}{2\mu R_c^2}\langle v|v'\rangle,$$

and the overlap cancels from the ratio. But your two examples have different perturbers, a triplet and a singlet. Why should their overlaps be equal?

**Lecturer.** They are equal if both perturbers have the same curve $V_2$, or if both operators act between the same two states. That is a further premise. With different curves, the quotient of the two overlaps remains in the ratio. Under the shared-curve premise,

$$\frac{H^{\rm het}_{vv'}}{H^{\rm hom}_{vv'}}\simeq-\sqrt{J(J+1)}\;\frac{\lambda(R_*)B(R_*)}{H_e(R_*)} .$$

At fixed $J$ the vibrational numbers enter through $R_*$. For degenerate pairs $R_*=R_c$, and the leading-order ratio is the same for all of them, provided $H_e(R_c)\ne0$.

**Student.** And if the cosine vanishes? You would be dividing zero by zero.

**Lecturer.** Then the leading term cannot decide the ratio. We can find the next term without semiclassical functions. Write $\Delta V=V_1-V_2=H_1-H_2$ and $\delta=E_v-E_{v'}$. For a smooth $f$ whose products with the bound functions vanish at the ends,

$$\langle v|(\Delta V-\delta)f|v'\rangle=\langle v|(H_1-E_v)f|v'\rangle-\langle v|(H_2-E_{v'})f|v'\rangle .$$

The first term is zero, because $H_1-E_v$ acts to the left on its own eigenfunction. In the second, $(H_2-E_{v'})|v'\rangle=0$ leaves the commutator $[H_2,f]=[T,f]$. Hence

$$\langle v|(\Delta V-\delta)f|v'\rangle=\frac{\hbar^2}{2\mu}\left\langle v\left|f''+2f'\frac{d}{dR}\right|v'\right\rangle .$$

Take a linear difference, $\Delta V=g(R-R_c)$. Then $\Delta V-\delta=g(R-R_*)$ with $R_*=R_c+\delta/g$. The choices $f=1$ and $f=R-R_*$ give

$$\langle v|R-R_*|v'\rangle=0,\qquad \langle v|(R-R_*)^2|v'\rangle=\frac{\hbar^2}{\mu g}\left\langle v\left|\frac{d}{dR}\right|v'\right\rangle .$$

So in a Taylor expansion of $f$ about $R_*$ the linear term drops out:

$$\langle v|f|v'\rangle=f(R_*)\langle v|v'\rangle+\frac{f''(R_*)}{2}\,\frac{\hbar^2}{\mu g}\left\langle v\left|\frac{d}{dR}\right|v'\right\rangle+\cdots$$

The derivative integral is not proportional to the overlap. If $f''(R_*)\ne0$ and the overlap goes to zero while that integral does not, the relative correction grows without bound. Constancy of the ratio is therefore not assured when the overlap is close to zero.

**Student.** And a linear $f$?

**Lecturer.** With a linear $\Delta V$, a linear $f$ factorises exactly at $R_*$, since its Taylor series ends before the correction starts.

### Closure, and an apparent contradiction

**Student.** Now let me add up the squares. If $H_{vv'}=H_e(R_c)\langle v|v'\rangle$, the sum over $v'$ is $H_e(R_c)^2$.

**Lecturer.** You have used the degenerate-pair formula for every $v'$. Let us do the sum without it. The eigenfunctions of the self-adjoint $H_2$, bound levels and energy-normalised continuum together, are complete:

$$\sum_{v'}|v'\rangle\langle v'|+\int dE'\,|E'\rangle\langle E'|=1 .$$

Because $H_e(R)$ is real and acts by multiplication, $|\langle v|H_e|v'\rangle|^2=\langle v|H_e|v'\rangle\langle v'|H_e|v\rangle$. If $\langle v|H_e^2|v\rangle$ is finite, inserting the unit operator gives

$$\boxed{\sum_{v'}\left|H^{\rm hom}_{vv'}\right|^2+\int dE'\left|H^{\rm hom}_{vE'}\right|^2=\langle v|H_e(R)^2|v\rangle .}$$

The same steps for the heterogeneous interaction give $J(J+1)\langle v|B^2\lambda^2|v\rangle$, if that is finite.

**Student.** But $\langle v|H_e^2|v\rangle$ is not $H_e(R_c)^2$ unless $H_e$ is constant or I am lucky. Which result is wrong?

**Lecturer.** Neither boxed result. When $\Delta V$ and $H_e$ are linear, each $v'$ has its own point $R_*(v')$ and contributes exactly $H_e(R_*(v'))^2|\langle v|v'\rangle|^2$, so the sum averages $H_e^2$ over these points. Your sum froze all of them at $R_c$. Let us watch this happen in numbers.

### A model of SiS $A\,{}^1\Pi$ perturbations

**Student.** Which potentials do you take?

**Lecturer.** A model with the masses of ${}^{28}$Si and ${}^{32}$S, 27.977 amu and 31.972 amu. All curve and coupling parameters are assumed, so the results are the model's, not measured properties of SiS. Energies are quoted as wavenumbers, that is, divided by $hc$.

- Both curves are harmonic with an assumed quantum $\hbar\omega$ of 500 cm⁻¹.
- The minima lie at assumed distances $R_1=$ 2.0 Å and $R_2=$ 2.2 Å.
- The minimum of curve 2 is assumed to lie two quanta below that of curve 1.
- A ${}^3\Sigma^-$ and a ${}^1\Sigma^-$ perturber are assumed to share curve 2.
- The homogeneous function is assumed to be $H_e=W_0[1-s(R-R_c)]$ with $W_0=$ 50 cm⁻¹ and $s=$ 1 Å⁻¹.
- We take $J=$ 20 and an assumed constant $\lambda=$ 1.

With $a=\sqrt{\hbar/(\mu\omega)}$, subtracting the parabolas gives a linear $\Delta V$ and

$$R_c=\frac{R_1+R_2}{2}-\frac{2a^2}{R_2-R_1} .$$

Here $a=$ 0.06723 Å and $R_c=$ 2.055 Å. Each level $v$ is degenerate with $v'=v+2$. The harmonic functions extend over the whole line, so the model sets $B(R)$ to zero outside $-9\le(R-R_1)/a\le12$, which removes the pole at $R=0$. Quadrature then gives:

| $v$ | $v'$ | $\langle v\vert v'\rangle$ | $H^{\rm hom}$ / cm⁻¹ | $H^{\rm het}$ / cm⁻¹ | $H^{\rm het}/H^{\rm hom}$ |
|---|---|---|---|---|---|
| 0 | 2 | 0.342 | 17.1 | −1.88 | −0.1098 |
| 1 | 3 | −0.282 | −14.1 | 1.54 | −0.1095 |
| 2 | 4 | −0.267 | −13.3 | 1.47 | −0.1099 |
| 3 | 5 | 0.0284 | 1.42 | −0.151 | −0.1066 |

The crossing formula predicts a ratio of −0.1097 for every row.

**Student.** The last row departs the most.

**Lecturer.** It also has the smallest overlap in magnitude, which is where the derivative term weighs more. The elements themselves change from row to row, while the factor taken at $R_c$ does not.

**Student.** And my sum?

**Lecturer.** Take $v=0$. The harmonic ground state is a coherent state of the displaced oscillator, so with $y=(R_2-R_1)^2/(2a^2)$ the squared overlaps are $e^{-y}y^{v'}/v'!$. The gap is $\delta=(2-v')\hbar\omega$ and the slope is $g=\hbar\omega(R_2-R_1)/a^2$, hence

$$R_*(v')=R_c+\frac{(2-v')a^2}{R_2-R_1} .$$

Both $\Delta V$ and $H_e$ are linear, so factorisation at these points is exact. The harmonic perturber has no continuum, and the sum is

$$\sum_{v'=0}^{\infty}\frac{e^{-y}y^{v'}}{v'!}H_e(R_*(v'))^2=W_0^2\left\{[1-s(R_1-R_c)]^2+\frac{s^2a^2}{2}\right\}=\langle0|H_e^2|0\rangle .$$

The middle expression follows from $\langle0|R-R_1|0\rangle=0$ and $\langle0|(R-R_1)^2|0\rangle=a^2/2$. Its value is 2787 cm⁻². Your frozen-point sum gives $W_0^2=$ 2500 cm⁻². The moving stationary points account for the whole difference.